# Conductivity Mass and Density-of-States Mass of Equivalent Ellipsoidal Valleys, part 1

(Sections cited here and not found follow in the second part.)

## From one valley to the isotropic conductivity

In cubic silicon carbide, 3C-SiC, the conduction electrons occupy three valleys whose constant-energy surfaces are elongated ellipsoids. An electron in one valley is accelerated more easily across the long axis than along it. The unstrained crystal nevertheless has the same weak-field conductivity in every direction. One mass must therefore describe the current of the whole electron gas, although no single valley has one mass. Counting the states of a valley also leads to a single mass. The two masses are different averages of the same three numbers, and using one for the other changes the predicted mobility.

**One valley.** Let \(\mathbf k\) be the wave vector measured from the minimum of a valley, and \(E\) the energy measured from its bottom. Near the minimum the band is taken as parabolic,

\[
E(\mathbf k)=\frac{\hbar^2}{2}\,\mathbf k^{T}M^{-1}\mathbf k .
\tag{1}
\]

The mass tensor \(M\) is real, symmetric and positive, so it has three perpendicular principal axes and three positive principal masses \(m_1,m_2,m_3\). In these axes

\[
E=\frac{\hbar^2}{2}\left(\frac{k_1^2}{m_1}+\frac{k_2^2}{m_2}+\frac{k_3^2}{m_3}\right).
\tag{2}
\]

The velocity is the gradient of the energy divided by \(\hbar\). Since \(M^{-1}\) is symmetric, the gradient of the quadratic form is \(2M^{-1}\mathbf k\), and

\[
\mathbf v=\frac1\hbar\nabla_{\mathbf k}E=\hbar M^{-1}\mathbf k,
\qquad v_i=\frac{\hbar k_i}{m_i}.
\tag{3}
\]

The second form holds in the principal axes. Velocity and wave vector are parallel along a principal axis, but in general they are not parallel when the masses differ.

**Counting states.** The substitution

\[
k_i=\sqrt{m_i}\,q_i
\tag{4}
\]

turns the ellipsoids into spheres, because Eq. (2) becomes \(E=\hbar^2q^2/2\). The volume element becomes \(d^3k=\sqrt{m_1m_2m_3}\,d^3q\). Per unit crystal volume there are \(2/(2\pi)^3\) states in a unit volume of \(\mathbf k\)-space, the factor 2 counting spin. The sphere for energy \(E\) has radius \(q=\sqrt{2E}/\hbar\), so the number of states below \(E\) is

\[
G(E)=\frac{2}{(2\pi)^3}\sqrt{m_1m_2m_3}\;
\frac{4\pi}{3}\left(\frac{2E}{\hbar^2}\right)^{3/2}
=\frac{\sqrt{m_1m_2m_3}}{3\pi^2}
\left(\frac{2E}{\hbar^2}\right)^{3/2}.
\tag{5}
\]

Differentiation brings down a factor \(3/2\) and gives the density of states

\[
g(E)=\frac{dG}{dE}=C\sqrt E,\qquad
C=\frac{\sqrt{m_1m_2m_3}}{2\pi^2}
\left(\frac{2}{\hbar^2}\right)^{3/2}.
\tag{6}
\]

A spherical valley of mass \(m\) would have \(m^{3/2}\) in place of \(\sqrt{m_1m_2m_3}\). The spherical valley with the same density of states therefore has the mass

\[
m_d=(m_1m_2m_3)^{1/3}.
\tag{7}
\]

This is the single-valley density-of-states mass, a geometric mean. If there are \(N\) equivalent valleys, their total density of states contains \(Nm_d^{3/2}=(N^{2/3}m_d)^{3/2}\). The mass \(N^{2/3}m_d\) thus describes all valleys together. It contains their number as well as their shape, and it must be kept apart from \(m_d\).

**Response to a weak field.** Let a uniform, steady electric field \(\mathbf F\) act on electrons of charge \(-e\), with \(e>0\), and let there be no magnetic field. Each wave vector changes at the rate \(d\mathbf k/dt=-e\mathbf F/\hbar\). Scattering is described by a relaxation time \(\tau(E)\) that depends on energy alone and is the same function in every valley. The occupation \(f\) then obeys

\[
-\frac{e}{\hbar}\mathbf F\cdot\nabla_{\mathbf k}f
=-\frac{f-f_0}{\tau(E)},
\qquad
f_0=\frac{1}{e^{(E-\zeta)/k_BT}+1}.
\tag{8}
\]

Here \(\zeta\) is the chemical potential measured from the valley bottom. To first order in the field, \(f\) on the left may be replaced by \(f_0\), because the difference is already proportional to \(\mathbf F\). The chain rule and Eq. (3) give \(\nabla_{\mathbf k}f_0=\hbar\mathbf v\,\partial f_0/\partial E\), hence

\[
f-f_0=e\tau(E)\,(\mathbf F\cdot\mathbf v)\,
\frac{\partial f_0}{\partial E}.
\tag{9}
\]

The derivative is negative. States moving along the field lose electrons and states moving against it gain them, as the negative charge requires.

The current density of the valley is \(-e\) times the sum of the velocities of its electrons. The equilibrium part \(f_0\) is even in \(\mathbf k\), while \(\mathbf v\) is odd, so it carries no current. With Eq. (9),

\[
\mathbf J_v=-e\int\frac{2\,d^3k}{(2\pi)^3}\,\mathbf v\,(f-f_0)
=e^2\int\frac{2\,d^3k}{(2\pi)^3}\,
\tau(E)\,\mathbf v(\mathbf v\cdot\mathbf F)
\left(-\frac{\partial f_0}{\partial E}\right).
\tag{10}
\]

Reading off the factor that multiplies \(\mathbf F\) gives the conductivity tensor of the valley,

\[
\sigma_v=e^2\int\frac{2\,d^3k}{(2\pi)^3}\,
\tau(E)\,\mathbf v\mathbf v^{T}
\left(-\frac{\partial f_0}{\partial E}\right).
\tag{11}
\]

**The average over an energy surface.** In the scaled coordinates, Eqs. (3) and (4) give \(v_i=\hbar q_i/\sqrt{m_i}\). The element \(d^3q=q^2\,dq\,d\Omega\) weights all directions of \(\mathbf q\) equally. On a sphere the average of \(q_iq_j\) vanishes for \(i\ne j\), because reversing \(q_i\) changes its sign. The averages of \(q_1^2,q_2^2,q_3^2\) are equal and add up to \(q^2\), so each is \(q^2/3\). Therefore

\[
\langle v_iv_j\rangle_E
=\frac{\hbar^2q^2}{3m_i}\,\delta_{ij}
=\frac{2E}{3m_i}\,\delta_{ij}.
\tag{12}
\]

Equivalently, the average kinetic energy \(m_iv_i^2/2\) belonging to each principal axis is \(E/3\). The energy is shared equally, and a light axis has the larger squared velocity.

Grouping the states in Eq. (11) by energy now gives, in principal axes,

\[
(\sigma_v)_{ij}=\delta_{ij}\,\frac{e^2}{m_i}\,
\frac{2C}{3}\int_0^\infty E^{3/2}\tau(E)
\left(-\frac{\partial f_0}{\partial E}\right)dE .
\tag{13}
\]

One factor \(\sqrt E\) comes from the density of states and one factor \(E\) from the squared velocity. The integral is the same for all three axes. The shape of the valley enters the relative conductivities solely through \(1/m_i\).

**Introducing the electron density.** The density in one valley is \(n_v=C\int_0^\infty\sqrt E\,f_0\,dE\). Integration by parts gives

\[
\frac{2C}{3}\int_0^\infty E^{3/2}
\left(-\frac{\partial f_0}{\partial E}\right)dE
=\frac{2C}{3}\left[-E^{3/2}f_0\right]_0^\infty
+C\int_0^\infty\sqrt E\,f_0\,dE
=n_v .
\tag{14}
\]

The boundary term vanishes at the lower limit through \(E^{3/2}\), and at the upper limit through the exponential decay of \(f_0\). Define the mean scattering time by

\[
\langle\tau\rangle=
\frac{\displaystyle\int_0^\infty E^{3/2}\tau(E)
(-\partial f_0/\partial E)\,dE}
{\displaystyle\int_0^\infty E^{3/2}
(-\partial f_0/\partial E)\,dE}.
\tag{15}
\]

By Eq. (14) the denominator is \(3n_v/(2C)\). The numerator is therefore \(3n_v\langle\tau\rangle/(2C)\), and Eq. (13) becomes

\[
\sigma_v=n_ve^2\langle\tau\rangle M^{-1}.
\tag{16}
\]

Written as a tensor equation, this holds in any axes. It did not require a dilute gas: Fermi statistics enter through \(n_v\) and \(\langle\tau\rangle\). If \(\tau\) is constant, \(\langle\tau\rangle=\tau\) at any degeneracy within this model.

**Adding equivalent valleys.** Suppose that a crystal operation with orthogonal matrix \(R_a\) takes the reference valley to valley \(a\). The energy of valley \(a\) at \(\mathbf k\) equals that of the reference valley at \(R_a^T\mathbf k\). Substitution in Eq. (1) gives

\[
E_a(\mathbf k)=\frac{\hbar^2}{2}
(R_a^T\mathbf k)^TM^{-1}(R_a^T\mathbf k)
=\frac{\hbar^2}{2}\mathbf k^T
\left(R_aM^{-1}R_a^T\right)\mathbf k .
\tag{17}
\]

All valleys have the same principal masses, turned to different directions. Without strain or another influence that distinguishes them, their bottoms have equal energies and each holds \(n_v=n/N\) electrons per volume, where \(n\) is the total density. The valleys carry current side by side in the same field, so their conductivities add:

\[
\sigma=ne^2\langle\tau\rangle\,S,\qquad
S=\frac1N\sum_{a=1}^{N}R_aM^{-1}R_a^T .
\tag{18}
\]

It is the inverse masses that are averaged. This follows from the addition of currents at a common field; an average of the masses themselves would not describe it.

**Cubic symmetry.** A cubic operation \(Q\) permutes the complete set of equivalent valleys. It changes the order of the terms in \(S\) but not their sum, so \(QSQ^T=S\). Take the half-turn about \(z\), \(Q=\mathrm{diag}(-1,-1,1)\). It changes the signs of \(S_{xz}\) and \(S_{yz}\). Elements equal to their own negatives vanish. The half-turn about \(x\) removes \(S_{xy}\) in the same way. Finally, the threefold rotation about \([111]\) permutes \(x,y,z\) cyclically and requires \(S_{xx}=S_{yy}=S_{zz}\). Hence \(S=sI\), with \(I\) the unit matrix.

The number \(s\) follows from the trace. Since \(R_a^TR_a=I\) and factors may be permuted cyclically under a trace,

\[
3s=\mathrm{tr}\,S
=\frac1N\sum_{a=1}^{N}\mathrm{tr}(M^{-1}R_a^TR_a)
=\mathrm{tr}\,M^{-1}
=\frac1{m_1}+\frac1{m_2}+\frac1{m_3}.
\tag{19}
\]

Writing \(s=1/m_c\) defines the conductivity mass:

\[
\sigma=\frac{ne^2\langle\tau\rangle}{m_c}I,\qquad
\frac1{m_c}=\frac13
\left(\frac1{m_1}+\frac1{m_2}+\frac1{m_3}\right).
\tag{20}
\]

It is the harmonic mean of the principal masses. The mobility, conductivity divided by \(ne\), is

\[
\mu=\frac{e\langle\tau\rangle}{m_c}.
\tag{21}
\]

The trace argument uses the isotropy of \(S\), whatever produces it. Cubic symmetry is a sufficient reason for that isotropy.

**How the directions cancel.** In 3C-SiC the three long axes lie along \(x\), \(y\) and \(z\). Let \(m_l\) be the mass along the long axis and \(m_t\) the mass across it. For a field along \([110]\), the drift velocities in the three valleys are proportional to

\[
\begin{pmatrix}1/m_l\\1/m_t\\0\end{pmatrix},\qquad
\begin{pmatrix}1/m_t\\1/m_l\\0\end{pmatrix},\qquad
\begin{pmatrix}1/m_t\\1/m_t\\0\end{pmatrix}.
\tag{22}
\]

The first two are not parallel to the field when \(m_l\ne m_t\). Their sideways parts are opposite, and the sum of all three vectors is \((1/m_l+2/m_t)(1,1,0)^T\), which is parallel to it. Division by three gives the inverse mass in Eq. (20). Isotropy belongs to the equally populated set of valleys, not to its members.

**A test with tilted valleys.** A less symmetric case tests the same result. A valley with masses \(0.25\), \(0.40\) and \(0.68\,m_0\), where \(m_0\) is the free-electron mass, was tilted away from the cubic axes. The twelve proper rotations of a tetrahedron, which include the half-turns and threefold rotations used above, produced a set of twelve valleys. The chemical potential was \(0.5\,k_BT\) above the valley bottom, and \(\tau\) was proportional to \(1/[1+E/(3k_BT)]\). Equation (11) was summed directly over \(\mathbf k\)-space, with velocities from finite differences of the energy. The density agreed with Eq. (6) within one part in \(10^6\), and the conductivity tensor agreed with Eq. (20) within two parts in \(10^5\). For these masses \(m_c=0.376\,m_0\) and \(m_d=0.408\,m_0\).

## The bound, its conditions and an example

The principal masses of one valley are \(m_1,m_2,m_3\). Its density-of-states mass is \(m_d=(m_1m_2m_3)^{1/3}\), from Eq. (7). For equally populated equivalent valleys with isotropic total response and a common scalar scattering time, the conductivity mass obeys \(1/m_c=(1/m_1+1/m_2+1/m_3)/3\), and the mobility is \(\mu=e\langle\tau\rangle/m_c\), from Eqs. (20) and (21). The total electron density is \(n\), the number of valleys is \(N\), and \(S\) is the valley average of the inverse mass tensor in Eq. (18).

The density-of-states mass \(m_d\) is the geometric mean of a valley's principal masses, and the conductivity mass \(m_c\) is their harmonic mean when the total response is isotropic. It remains to prove the bound that relates them, to examine its conditions, and to work out the example of 3C-SiC.
